# Parabolic growth of a porous immersion deposit: verification in Python

```python
# Result under test: an immersion deposit of constant porosity obeys
#     L^2 = 2 K t,  K = (z/n) Omega (eps/tau) D (c_s - c_b)/(1 - eps),
# when pore diffusion of dissolved substrate ions limits displacement.
# L: deposit thickness; z, n: valences of substrate M and deposited N;
# Omega: volume per N atom; eps: porosity; tau: tortuosity factor;
# D: ion diffusivity; c_s, c_b: M-ion concentration at pore base and in bath.
# Main working units: nm, s, ions/nm^3; potentials are in eV per charge.
# All example parameters are chosen model values, not measured properties.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erf

z, n = 1, 2
temperature = 343.0
delta_E = -0.05                 # formal potential of N minus that of M, eV/e
c_N = 0.25                      # mol/L
c_salt = 1.0                    # mol/L
c_bath = 0.0                    # mol/L
D_cm = 1.0e-5                   # cm^2/s
D = D_cm * 1e14                 # nm^2/s
eps = 0.002
angle = np.pi / 4
tau = 1 / np.cos(angle)**2
omega_N, omega_M = 0.027, 0.012 # nm^3 per atom
layer = 50000.0                 # stirred-layer thickness, nm
radius = 50.0                   # pore-mouth radius, nm
time = 600.0                    # s
E_diff = 0.20                   # activation energy of D, eV
loading = 10.0                  # plated area per bath volume, m^2/m^3
halving = 1000.0                # depth over which porosity halves, nm
kB = const.k / const.e
kT = kB * temperature
per_nm3 = const.N_A * 1e-24     # (mol/L) to ions/nm^3


def base_concentration(T):
    return c_N**(z / n) * np.exp(z * delta_E / (kB * T))


def growth_constant(diffusivity, conc_molar):
    return (z / n) * omega_N * eps / tau * diffusivity \
        * (conc_molar - c_bath) * per_nm3 / (1 - eps)


c_s = base_concentration(temperature)
K = growth_constant(D, c_s)
L = np.sqrt(2 * K * time)
p = eps / tau


# Finite elements in a slanted channel. Subtracting two lengths removes ends.
def channel_resistance(length, m=10):
    nz = length * m
    xy = np.array([(i / m + j / m * np.tan(angle), j / m)
                   for j in range(nz + 1) for i in range(m + 1)])
    stiff = np.zeros((len(xy), len(xy)))
    for j in range(nz):
        for i in range(m):
            q = j * (m + 1) + i
            for tri in ((q, q + 1, q + m + 2), (q, q + m + 2, q + m + 1)):
                x, y = xy[list(tri)].T
                b = np.array([y[1] - y[2], y[2] - y[0], y[0] - y[1]])
                c = np.array([x[2] - x[1], x[0] - x[2], x[1] - x[0]])
                area = abs(x @ b) / 2
                stiff[np.ix_(tri, tri)] += (np.outer(b, b)
                                            + np.outer(c, c)) / (4 * area)
    conc = np.zeros(len(xy))
    conc[:m + 1] = 1
    free = np.arange(m + 1, len(xy) - m - 1)
    conc[free] = np.linalg.solve(stiff[np.ix_(free, free)],
                                 -stiff[free] @ conc)
    return 1 / (conc @ stiff @ conc)


tau_fem = (channel_resistance(8) - channel_resistance(4)) / 4
assert abs(tau_fem / tau - 1) < 2e-3


# Two finite-rate electrodes at one metal potential; pore conductance is one.
def kinetic_base(rate):
    def conc(E):
        return rate * np.exp(z * E / 2) / (1 + rate * np.exp(-z * E / 2))

    def charge_balance(E):
        u = n * (E - delta_E / kT) / 2
        return z * conc(E) - n * rate * (c_N * np.exp(-u) - np.exp(u))
    return conc(brentq(charge_balance, -20, 20, xtol=1e-13))


fast_base, slow_base = kinetic_base(1e6), kinetic_base(0.1)
assert abs(fast_base / c_s - 1) < 1e-3
assert slow_base < 0.5 * c_s


# Full transient diffusion in a pore whose outer end moves with the deposit.
# Scaled time has increment D dt/(tau L^2); the pore starts empty of M ions.
def moving_pore_slope(G, m=100):
    h = 1 / m
    xi = np.linspace(0, 1, m + 1)

    def rhs(_, y):
        c = np.concatenate(([1.0], y[:m - 1], [0.0]))
        q = -G * (-3 * c[0] + 4 * c[1] - c[2]) / (2 * h)
        dc = (c[2:] - 2 * c[1:-1] + c[:-2]) / h**2 \
            + q * xi[1:-1] * (c[2:] - c[:-2]) / (2 * h)
        return np.concatenate((dc, [q, np.exp(2 * y[-2])]))
    sol = solve_ivp(rhs, (0, 4), np.zeros(m + 1), method="BDF",
                    t_eval=[3, 4], rtol=1e-7, atol=1e-10)
    assert sol.success
    return np.diff(np.exp(2 * sol.y[-2]))[0] / np.diff(sol.y[-1])[0]


def similarity_slope(G):
    lam = brentq(lambda x: np.sqrt(np.pi) * x * erf(x) - G, 1e-12, 3,
                 xtol=1e-14)
    return 4 * lam**2


slope_large = moving_pore_slope(0.3)
slope_small = moving_pore_slope(0.01)
assert abs(slope_large / similarity_slope(0.3) - 1) < 1e-3
assert abs(slope_small / 0.02 - 1 - 0.01 / 6) < 2e-4
G = (z / n) * omega_N * eps * c_s * per_nm3 / (1 - eps)


# Faraday-law growth in SI units with explicitly summed resistances.
def faraday_growth(with_outer):
    D_si, a_si = D * 1e-18, radius * 1e-9
    outer = 0.0
    if with_outer:
        pores_per_area = eps / (np.pi * a_si**2)
        # Hemispherical estimate, radius scaled by the pore-mouth radius.
        # A flat mouth at uniform concentration has pi/2 times as much.
        spread = quad(lambda r: 1 / (2 * np.pi * r**2), 1, np.inf)[0]
        outer = layer * 1e-9 / D_si + spread / (D_si * a_si * pores_per_area)
    F = const.N_A * const.e
    molar_volume = omega_N * 1e-27 * const.N_A

    def rhs(_, y):
        resistance = y[0] * 1e-9 * tau / (eps * D_si) + outer
        current = z * F * 1000 * (c_s - c_bath) / resistance
        return [current / (n * F) * molar_volume / (1 - eps) * 1e9]
    sol = solve_ivp(rhs, (0, time), [0.01], method="LSODA",
                    rtol=1e-9, atol=1e-9)
    assert sol.success
    return sol.y[0, -1]


L0_layer, L0_mouth = p * layer, radius / (2 * tau)
L0 = L0_layer + L0_mouth
L_outer = -L0 + np.sqrt(L0**2 + 2 * K * time)
L_faraday = faraday_growth(False)
assert abs(L_faraday / L - 1) < 1e-5
assert abs(faraday_growth(True) / L_outer - 1) < 1e-4
exponent = (L_outer + 2 * L0) / (2 * (L_outer + L0))


# Nernst-Planck transport, scaled by pore length and D. Inert fluxes vanish;
# reversible dissolution at the pore base feels the local potential.
def migration_flux(c_eq, charges, outer_conc):
    q = np.array(charges, float)
    start = np.array([0.0, *outer_conc, 0.0])

    def end(flux):
        def rhs(_, y):
            field = flux / (y[0] + np.sum(q**2 * y[1:-1]))
            return np.concatenate(([flux - y[0] * field],
                                   -q * y[1:-1] * field, [field]))
        return solve_ivp(rhs, (0, 1), start, rtol=1e-9, atol=1e-11).y[:, -1]

    def mismatch(flux):
        y = end(flux)
        return y[0] - c_eq * np.exp(-y[-1])
    return brentq(mismatch, 1e-6 * c_eq, 2 * c_eq, xtol=1e-10)


def migration_factor(r):
    return 2 * (np.sqrt(1 + r) - 1) / r


for r in (c_s / c_salt, 2.0):
    numerical = migration_flux(r * c_salt, [1, -1], [c_salt, c_salt])
    assert abs(numerical / (r * c_salt * migration_factor(r)) - 1) < 1e-5
mig = migration_factor(c_s / c_salt)
mig_N = migration_flux(c_s, [1, -1, n],
                       [c_salt, c_salt + n * c_N, c_N]) / c_s
assert abs(mig_N - 1) < abs(mig - 1)
L_mig = L * np.sqrt(mig)

# Confined attack in straight pits whose walls do not dissolve:
# deposit thickness and pit depth evolve separately.
recession_ratio = (n / z) * (1 - eps) * omega_M / omega_N
pit_factor = 1 + recession_ratio / (eps * tau)
L_pit = L / np.sqrt(pit_factor)


def pit_rhs(_, y):
    flux = eps * D * (c_s - c_bath) * per_nm3 / (tau * y[0] + y[1])
    return [flux * z / n * omega_N / (1 - eps), flux * omega_M / eps]


pit = solve_ivp(pit_rhs, (0, time), [0.01, 0.0], method="LSODA",
                rtol=1e-9, atol=1e-9)
assert pit.success and abs(pit.y[0, -1] / L_pit - 1) < 1e-3

# Lateral diffusion in the liquid gap under uniform dissolution, solved by
# finite volumes with unit dissolution flux, diffusivity and gap height.
# Convergence onto the inner pore mouth is left out. It dominates the gap's
# drop when the gap is much wider than the pore radius, as in this example.
cell = radius / np.sqrt(eps)
edges = np.geomspace(radius, cell, 401)
mid = np.sqrt(edges[1:] * edges[:-1])
links = 2 * np.pi / np.log(np.concatenate(([mid[0] / radius],
                                           mid[1:] / mid[:-1])))
matrix = np.diag(links + np.append(links[1:], 0)) \
    - np.diag(links[1:], 1) - np.diag(links[1:], -1)
lateral = np.linalg.solve(matrix, np.pi * np.diff(edges**2))[-1]
lateral_formula = (cell**2 * np.log(cell / radius)
                   - (cell**2 - radius**2) / 2) / 2
assert abs(lateral / lateral_formula - 1) < 1e-3
gap = recession_ratio * L
gap_ratio = p * lateral_formula / (gap * L)

# Falling local porosity: accumulate pore resistance as new layers form.
decay = halving / np.log(2)


def closing_rhs(_, y):
    speed = K / y[1]
    return [speed, speed * np.exp(y[0] / decay)]


closing = solve_ivp(closing_rhs, (0, time), [0.01, 0.01], method="LSODA",
                    rtol=1e-9, atol=1e-9)
L_close = brentq(lambda x: decay**2 * np.expm1(x / decay)
                 - decay * x - K * time, 1e-3, 2 * L)
assert closing.success and abs(closing.y[0, -1] / L_close - 1) < 1e-4

# Remaining estimates for the same example.
flux = p * D * (c_s - c_bath) * per_nm3 / L
current = z * const.e * flux * 1e18 * 0.1
N_drop = (z / n) * flux * layer / D / per_nm3
released = (n / z) * (1 - eps) * L / omega_N
M_rise = released * 1e18 / const.N_A * loading / 1000
cool = temperature - 5
D_cool = D * np.exp(-E_diff / kB * (1 / cool - 1 / temperature))
L_cool = np.sqrt(2 * growth_constant(D_cool, base_concentration(cool)) * time)
rate_threshold = p * D / L * 1e-7


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Valence z of M", z)
show("Valence n of N", n)
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Formal potential energy, N minus M", delta_E, "eV")
show("N ions in bath", c_N, "mol/L")
show("M ions in bath at start", c_bath, "mol/L")
show("Diffusivity D", D_cm, "cm2/s")
show("Porosity", eps)
show("Tortuosity factor", tau)
show("Tortuosity factor from finite elements", tau_fem)
show("Volume per N atom", omega_N, "nm3")
show("Volume per M atom", omega_M, "nm3")
show("Pinned M concentration c_s", c_s, "mol/L")
show("c_s with fast electrodes", fast_base, "mol/L")
show("Base concentration with slow electrodes", slow_base, "mol/L")
show("Volume per N atom times c_s", omega_N * c_s * per_nm3)
show("Growth constant K", K, "nm2/s")
for t in (150, 600, 2400):
    show(f"Parabolic thickness at {t} s", np.sqrt(2 * K * t), "nm")
show("Main thickness at 600 s, converted", L * 10, "angstrom")
show("Faraday-law thickness at 600 s", L_faraday, "nm")
show("Current density at 600 s", current, "mA/cm2")
show("Mean substrate recession at 600 s", gap, "nm")
show("Moving-pore parameter G", G)
show("Quasi-steady fractional error in L squared", G / 6)
show("Test G=0.3: moving-pore slope / 2G", slope_large / 0.6)
show("Stirred-layer thickness", layer, "nm")
show("Pore-mouth radius", radius, "nm")
show("Added length from stirred layer", L0_layer, "nm")
show("Added length from pore mouths", L0_mouth, "nm")
show("Thickness with both added resistances", L_outer, "nm")
show("Local growth exponent with them", exponent)
show("Inert salt", c_salt, "mol/L")
show("Migration factor on K", mig)
show("Migration factor with N ions included", mig_N)
show("Thickness with migration", L_mig, "nm")
show("Depth over which porosity halves", halving, "nm")
show("Thickness with closing pores", L_close, "nm")
show("Confined-pit divisor of K", pit_factor)
show("Thickness with confined pits", L_pit, "nm")
show("Confined pit depth", recession_ratio * L_pit / eps, "nm")
show("Lateral gap drop / pore drop, without mouth term", gap_ratio)
show("N-ion drop across stirred layer", N_drop, "mol/L")
show("Bath loading", loading, "m2/m3")
show("M-ion rise in bath", M_rise, "mol/L")
show("Activation energy of D", E_diff, "eV")
show("Thickness at 5 K lower temperature", L_cool, "nm")
show("Rate constant equal to pore conductance", rate_threshold, "cm/s")
print("success")
```

It prints:

```
Valence z of M: 1
Valence n of N: 2
Temperature: 343 K
Thermal energy kT: 0.02956 eV
Formal potential energy, N minus M: -0.05 eV
N ions in bath: 0.25 mol/L
M ions in bath at start: 0 mol/L
Diffusivity D: 1e-05 cm2/s
Porosity: 0.002
Tortuosity factor: 2
Tortuosity factor from finite elements: 2
Volume per N atom: 0.027 nm3
Volume per M atom: 0.012 nm3
Pinned M concentration c_s: 0.09211 mol/L
c_s with fast electrodes: 0.09211 mol/L
Base concentration with slow electrodes: 0.02135 mol/L
Volume per N atom times c_s: 0.001498
Growth constant K: 750.3 nm2/s
Parabolic thickness at 150 s: 474.5 nm
Parabolic thickness at 600 s: 948.9 nm
Parabolic thickness at 2400 s: 1898 nm
Main thickness at 600 s, converted: 9489 angstrom
Faraday-law thickness at 600 s: 948.9 nm
Current density at 600 s: 0.9366 mA/cm2
Mean substrate recession at 600 s: 841.8 nm
Moving-pore parameter G: 1.501e-06
Quasi-steady fractional error in L squared: 2.501e-07
Test G=0.3: moving-pore slope / 2G: 1.053
Stirred-layer thickness: 5e+04 nm
Pore-mouth radius: 50 nm
Added length from stirred layer: 50 nm
Added length from pore mouths: 12.5 nm
Thickness with both added resistances: 888.5 nm
Local growth exponent with them: 0.5329
Inert salt: 1 mol/L
Migration factor on K: 0.978
Migration factor with N ions included: 0.9871
Thickness with migration: 938.4 nm
Depth over which porosity halves: 1000 nm
Thickness with closing pores: 855.3 nm
Confined-pit divisor of K: 222.8
Thickness with confined pits: 63.57 nm
Confined pit depth: 2.82e+04 nm
Lateral gap drop / pore drop, without mouth term: 0.002041
N-ion drop across stirred layer: 0.002427 mol/L
Bath loading: 10 m2/m3
M-ion rise in bath: 0.001165 mol/L
Activation energy of D: 0.2 eV
Thickness at 5 K lower temperature: 891.4 nm
Rate constant equal to pore conductance: 0.0001054 cm/s
success
```
